# Seitz's Forty-Generation Avalanche Criterion and Its Logarithmic Dependence on Damage Threshold: a program that tests the result

```python
"""Forty-generation (Seitz) avalanche criterion: result under test
    N_c = 4 pi eps_c L u / (eF)^2,   generations = log2(N_c)
L thickness, F field, eps_c = eF D/v characteristic electron energy,
D diffusion constant, v drift velocity, u = n_atoms*w damage energy density.
Internal units: eV and cm; eF in eV/cm is numerically F in V/cm.
The packet starts from one electron and grows as exp(alpha*z).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

# ---------- inputs: round model values, wide-gap thick crystal ----------
L = 1.0                 # cm
F = 1.0e6               # V/cm
gap = 9.0               # eV
n_atoms = 5.0e22        # cm^-3
kappa = 6.0             # dielectric constant
eps_c = 1.0             # eV
w0 = 3.0                # eV per atom
H = 8.0e6               # V/cm, ionization model
v_drift = 1.0e7         # cm/s, only for heat conduction
heat_diff = 0.03        # cm^2/s, only for heat conduction
trap_length = 0.01      # cm, only for trapping estimate
ln2 = np.log(2.0)
e2 = const.e / (4 * np.pi * const.epsilon_0) * 100   # Gaussian e^2, eV cm


def critical_number(w, field=F, length=L, energy=eps_c):
    return 4 * np.pi * energy * length * n_atoms * w / field**2


# ---------- explicit doubling ----------
population = 1
for _ in range(40):
    population += population
assert abs(population / 1e12 - 1) < 0.1

# ---------- random doubling: master equation for electron number ----------
size = 300
states = np.arange(1, size + 1)
rates = np.diag(-states.astype(float)) + np.diag(states[:-1].astype(float), -1)
prob = expm(2.0 * rates)[:, 0]
mean = np.exp(2.0)
geometric = (1 / mean) * (1 - 1 / mean) ** (states - 1)
assert abs(prob @ states / mean - 1) < 1e-8
assert np.max(np.abs(prob - geometric)) < 1e-9
big_mean = 1e5
numbers = np.arange(1, 4_000_001, dtype=float)
weights = np.exp((numbers - 1) * np.log1p(-1 / big_mean)) / big_mean
logs = np.log2(numbers)
log_mean = weights @ logs
log_spread = np.sqrt(weights @ (logs - log_mean) ** 2)
spread_formula = np.pi / np.sqrt(6) / ln2
offset_formula = -np.euler_gamma / ln2
# finite mean population leaves small discreteness corrections
assert abs(log_spread - spread_formula) < 5e-3
assert abs(log_mean - np.log2(big_mean) - offset_formula) < 5e-3

# ---------- growing packet solves drift-diffusion-growth equation ----------
x, y, z = sp.symbols("x y z", real=True)
t, D, v, al = sp.symbols("t D v alpha", positive=True)
packet = sp.exp(al * v * t - (x**2 + y**2 + (z - v * t)**2) / (4 * D * t))
packet /= (4 * sp.pi * D * t) ** sp.Rational(3, 2)
residual = (sp.diff(packet, t) + v * sp.diff(packet, z) - al * v * packet
            - D * sum(sp.diff(packet, q, 2) for q in (x, y, z)))
assert sp.simplify(residual / packet) == 0

# ---------- heat left on the axis at the anode, by integration ----------
a = eps_c / F                       # D/v, cm
sigma = np.sqrt(2 * a * L)          # cm
path = np.linspace(L - 12 * sigma, L + 12 * sigma, 6001)   # v*t


def deposited(generations):
    growth = generations * ln2 / L
    density = np.exp(growth * path - (L - path)**2 / (4 * a * path))
    density /= (4 * np.pi * a * path) ** 1.5
    return F * np.trapezoid(density, path) if hasattr(np, "trapezoid") \
        else F * np.trapz(density, path)


w_scan = [0.3, 1.0, 3.0, 10.0, 30.0]
g_scan = []
for w in w_scan:
    g_num = brentq(lambda g: np.log(deposited(g) / (n_atoms * w)), 10, 60)
    # the formula omits longitudinal spreading, a shift near 0.001
    assert abs(g_num - np.log2(critical_number(w))) < 3e-3
    g_scan.append(g_num)
assert abs((g_scan[3] - g_scan[1]) - np.log2(10)) < 1e-3

Nc = critical_number(w0)
gen = np.log2(Nc)
alpha = gen * ln2 / L
long_shift = deposited(gen) / (n_atoms * w0) - 1
assert abs(long_shift / (alpha**2 * a * L) - 1) < 0.1

# ---------- total work done by the field ----------
work = quad(lambda s: F * np.exp(alpha * s), 0, L, epsrel=1e-10)[0]
assert abs(work / (F * (Nc - 1) / alpha) - 1) < 1e-8
full_fall = Nc * F * L
tube_area = 2 * np.pi * sigma**2
assert abs(full_fall / (tube_area * L) / (n_atoms * w0) - 1) < 1e-10


# ---------- breakdown field and its sensitivity ----------
def ionization(field):
    return field / gap * np.exp(-H / field)


def breakdown(w, loss=0.0):
    return brentq(lambda f: (ionization(f) - loss) * L
                  - np.log(critical_number(w, field=f)), 3e5, 5e6, xtol=1e-5)


FB = breakdown(w0)
slope = 1 / (ionization(FB) * L * (1 + H / FB) + 2)
h = 0.01
slope_num = np.log(breakdown(w0 * np.exp(h)) / breakdown(w0 * np.exp(-h)))
slope_num /= 2 * h
assert abs(slope_num / slope - 1) < 1e-3
FB10 = breakdown(10 * w0)
FB_trap = breakdown(w0, 1 / trap_length)


# ---------- space charge of a Gaussian ball, lengths in sigma ----------
def ball_field(r):
    charge = quad(lambda s: 4 * np.pi * s**2 * np.exp(-s**2 / 2)
                  / (2 * np.pi)**1.5, 0, r)[0]
    return charge / r**2


peak = minimize_scalar(lambda r: -ball_field(r), bounds=(0.3, 4),
                       method="bounded", options={"xatol": 1e-8})
c_ball = -peak.fun
r_peak = peak.x
closed = (erf(r_peak / np.sqrt(2)) - np.sqrt(2 / np.pi) * r_peak
          * np.exp(-r_peak**2 / 2)) / r_peak**2
assert abs(c_ball / closed - 1) < 1e-8
Nsc = kappa * sigma**2 * F / (c_ball * e2)
field_energy_SI = 0.5 * kappa * const.epsilon_0 * (F * 100)**2   # J/m^3
field_energy = field_energy_SI / const.e * 1e-6                  # eV/cm^3
energy_ratio = n_atoms * w0 / field_energy
assert abs(Nc / Nsc / (c_ball * energy_ratio / 4) - 1) < 1e-6
g_sc = brentq(lambda g: g - np.log2(Nsc * g / gen), 10, gen)
z_sc = L * g_sc / gen
sigma_sc = np.sqrt(2 * a * z_sc)
head_field = c_ball * e2 * 2**g_sc / (kappa * sigma_sc**2)
assert abs(head_field / F - 1) < 1e-6
assert g_sc < gen - 5 and alpha * sigma < 0.1

# ---------- thickness limit and other neglected effects ----------
L_min = brentq(lambda s: np.log2(critical_number(w0, length=s)) * gap
               - F * s, 1e-6, 1.0)
g_min = np.log2(critical_number(w0, length=L_min))
film_steps = 1e7 * 1e-6 / gap       # 10 MV/cm across 10 nm
assert film_steps < 2
gap_J, force = gap * const.e, F * 100 * const.e
tunnel = 4 * np.sqrt(2 * const.m_e) * gap_J**1.5 / (3 * const.hbar * force)
width = gap_J / force
tunnel_num = width * quad(lambda s: 2 * np.sqrt(2 * const.m_e * gap_J
                          * (1 - s)) / const.hbar * 1e-9, 0, 1)[0] * 1e9
assert abs(tunnel_num / tunnel - 1) < 1e-6
heat_length = np.sqrt(4 * heat_diff * L / v_drift)
kT = const.k * 300 / const.e
cold_shift = np.log2(critical_number(w0, energy=kT) / Nc)
step_energy = F * L / gen

print(f"Input thickness = {L:.1f} cm; field = {F/1e6:.1f} MV/cm")
print(f"Input gap = {gap:.1f} eV; characteristic energy = {eps_c:.1f} eV")
print(f"Input atom density = {n_atoms:.1e} cm^-3; kappa = {kappa:.1f}")
print(f"Input damage energy = {w0:.1f} eV/atom; H = {H/1e6:.1f} MV/cm")
print(f"Electrons after 40 doublings = {population} = {population:.4e}")
print(f"Doublings for 1e12 electrons = {np.log2(1e12):.2f}")
print(f"Mean ionization lengths in 40 doublings = {40*ln2:.2f}")
print(f"Damage energy density u = {n_atoms*w0:.2e} eV/cm^3")
print(f"Diffusion-only transverse sigma at anode = {sigma*1e4:.2f} um")
print(f"Effective tube area = {tube_area:.3e} cm^2")
print(f"Critical electron number = {Nc:.3e}")
print(f"Critical generations = {gen:.2f}")
for w, g in zip(w_scan, g_scan):
    print(f"Scan w = {w:.1f} eV/atom: N = {critical_number(w):.2e}, "
          f"generations (integrated packet) = {g:.2f}")
print(f"Generations added per decade of threshold = {np.log2(10):.3f}")
print(f"Required ionization coefficient = {alpha:.2f} cm^-1")
print(f"Mean ionization length 1/alpha = {1e4/alpha:.0f} um")
print(f"Doubling length = {1e4*L/gen:.0f} um")
print(f"Field work per electron per doubling length = {step_energy/1e3:.1f} keV")
print(f"Gap / that work = {gap/step_energy:.2e}")
print(f"Total field work = {work*const.e:.3e} J")
print(f"Full-fall bookkeeping work = {full_fall*const.e:.3e} J")
print(f"Full-fall / actual work = {full_fall/work:.1f}")
print(f"Model breakdown field = {FB/1e6:.4f} MV/cm")
print(f"d ln(F_B)/d ln(u) = {slope:.5f}")
print(f"Breakdown field at 10 times u = {FB10/1e6:.4f} MV/cm")
print(f"Rise of F_B for 10 times u = {100*(FB10/FB-1):.2f} %")
print(f"Trapping length assumed = {trap_length*1e4:.0f} um")
print(f"Breakdown field with trapping = {FB_trap/1e6:.4f} MV/cm")
print(f"Rise of F_B from trapping = {100*(FB_trap/FB-1):.1f} %")
print(f"Gaussian-ball field coefficient c = {c_ball:.4f}")
print(f"Radius of maximum ball field = {r_peak:.3f} sigma")
print(f"Field energy density = {field_energy:.3e} eV/cm^3")
print(f"u / field energy density = {energy_ratio:.3e}")
print(f"Space-charge number at anode sigma = {Nsc:.3e}")
print(f"Same in generations = {np.log2(Nsc):.2f}")
print(f"N_c / N_sc = {Nc/Nsc:.3e}, or {np.log2(Nc/Nsc):.2f} generations")
print(f"Fields equal, if diffusion alone sets the width, at generation = {g_sc:.2f}")
print(f"Position there = {z_sc:.3f} cm; electrons = {2**g_sc:.2e}")
print(f"Diffusion-only sigma / ionization length = {alpha*sigma:.3f}")
print(f"Minimum thickness if only electrons ionize and share no energy = {L_min*1e4:.2f} um")
print(f"Generations required at that thickness = {g_min:.2f}")
print(f"10 nm film at 10 MV/cm: energy drop / gap = {film_steps:.2f}")
print(f"Single-seed spread = {spread_formula:.2f} generations")
print(f"Single-seed mean-log offset = {offset_formula:.2f} generations")
print(f"Longitudinal-spreading heat correction = {100*long_shift:.3f} %")
print(f"Heat inputs: {heat_diff:.2f} cm^2/s; drift {v_drift:.0e} cm/s")
print(f"Heat spread during transit = {heat_length*1e4:.2f} um")
print(f"One-band tunnelling exponent = {tunnel:.0f} (dimensionless)")
print(f"300 K energy = {kT:.4f} eV; cold shift = {cold_shift:.2f} generations")
print("ALL CHECKS PASSED")
```

It prints:

```
Input thickness = 1.0 cm; field = 1.0 MV/cm
Input gap = 9.0 eV; characteristic energy = 1.0 eV
Input atom density = 5.0e+22 cm^-3; kappa = 6.0
Input damage energy = 3.0 eV/atom; H = 8.0 MV/cm
Electrons after 40 doublings = 1099511627776 = 1.0995e+12
Doublings for 1e12 electrons = 39.86
Mean ionization lengths in 40 doublings = 27.73
Damage energy density u = 1.50e+23 eV/cm^3
Diffusion-only transverse sigma at anode = 14.14 um
Effective tube area = 1.257e-05 cm^2
Critical electron number = 1.885e+12
Critical generations = 40.78
Scan w = 0.3 eV/atom: N = 1.88e+11, generations (integrated packet) = 37.45
Scan w = 1.0 eV/atom: N = 6.28e+11, generations (integrated packet) = 39.19
Scan w = 3.0 eV/atom: N = 1.88e+12, generations (integrated packet) = 40.78
Scan w = 10.0 eV/atom: N = 6.28e+12, generations (integrated packet) = 42.51
Scan w = 30.0 eV/atom: N = 1.88e+13, generations (integrated packet) = 44.10
Generations added per decade of threshold = 3.322
Required ionization coefficient = 28.26 cm^-1
Mean ionization length 1/alpha = 354 um
Doubling length = 245 um
Field work per electron per doubling length = 24.5 keV
Gap / that work = 3.67e-04
Total field work = 1.068e-02 J
Full-fall bookkeeping work = 3.020e-01 J
Full-fall / actual work = 28.3
Model breakdown field = 0.9704 MV/cm
d ln(F_B)/d ln(u) = 0.00379
Breakdown field at 10 times u = 0.9786 MV/cm
Rise of F_B for 10 times u = 0.85 %
Trapping length assumed = 100 um
Breakdown field with trapping = 1.1573 MV/cm
Rise of F_B from trapping = 19.3 %
Gaussian-ball field coefficient c = 0.2140
Radius of maximum ball field = 1.369 sigma
Field energy density = 1.658e+18 eV/cm^3
u / field energy density = 9.048e+04
Space-charge number at anode sigma = 3.894e+08
Same in generations = 28.54
N_c / N_sc = 4.840e+03, or 12.24 generations
Fields equal, if diffusion alone sets the width, at generation = 27.99
Position there = 0.687 cm; electrons = 2.67e+08
Diffusion-only sigma / ionization length = 0.040
Minimum thickness if only electrons ionize and share no energy = 2.60 um
Generations required at that thickness = 28.87
10 nm film at 10 MV/cm: energy drop / gap = 1.11
Single-seed spread = 1.85 generations
Single-seed mean-log offset = -0.83 generations
Longitudinal-spreading heat correction = 0.080 %
Heat inputs: 0.03 cm^2/s; drift 1e+07 cm/s
Heat spread during transit = 1.10 um
One-band tunnelling exponent = 1844 (dimensionless)
300 K energy = 0.0259 eV; cold shift = -5.27 generations
ALL CHECKS PASSED
```
